\section*{Brooks-Herring Scattering and the Logarithm in the Impurity-Limited Mobility}

\section{Why the mobility is not a pure power of temperature}

A donor that gives an electron to the channel of a GaN transistor stays behind as a positive ion and deflects passing electrons. Unless screening is strong, fast electrons are deflected less than slow ones, and the mobility limited by ions rises with temperature. A bare Coulomb force suggests the law $T^{3/2}$, but it also gives a divergent momentum-relaxation rate, because distant encounters contribute without limit. The mobile electrons screen the ions and remove the divergence. The screening length and the electron wavelength both depend on temperature, and this changes the power law.

The band is parabolic and isotropic with mass $m$; the static permittivity is $\varepsilon$. There are $N_I$ fixed, independently placed ions of charge $\pm e$ per volume and $n$ nondegenerate electrons. Scattering is elastic and the applied field is low. SI units are used, with $e>0$.

\section{The screened ion}

Put a donor ion at the origin, with electrostatic potential $\phi$. The electron density becomes $n\,e^{e\phi/kT}$, and the other charges are smeared into a uniform background $+en$. To first order in $e\phi/kT$, Poisson's equation is
\begin{equation}
\nabla^2\phi-\frac{\phi}{L^2}=-\frac{e}{\varepsilon}\delta(\mathbf r),\qquad L^2=\frac{\varepsilon kT}{e^2n}.
\end{equation}
Away from the origin this reads $(r\phi)''=r\phi/L^2$. The decaying solution with the correct point charge is $\phi=e\,e^{-r/L}/(4\pi\varepsilon r)$. The induced charge is $-(\varepsilon/L^2)\int\phi\,d^3r=-(e/L^2)\int_0^\infty re^{-r/L}dr=-e$, which neutralises the ion.

An electron has potential energy $V=\mp e^2e^{-r/L}/(4\pi\varepsilon r)$, the upper sign for a donor. Its Fourier transform is
\begin{equation}
V(q)=\mp\frac{e^2}{\varepsilon q}\int_0^\infty e^{-r/L}\sin qr\,dr
=\mp\frac{e^2}{\varepsilon}\,\frac{1}{q^2+L^{-2}},
\end{equation}
since the integral is the imaginary part of $1/(L^{-1}-iq)$.

\section{First derivation: transition rates and the Boltzmann equation}

\subsection{The relaxation rate}

In a crystal of volume $\Omega$, the ion positions enter the squared matrix element through $|\sum_j e^{-i\mathbf q\cdot\mathbf R_j}|^2$. For random positions and $q\neq0$ its average is the number of ions, $N_I\Omega$. The golden rule then gives
\begin{equation}
W_{\mathbf k\mathbf k'}=\frac{2\pi}{\hbar}\frac{N_I}{\Omega}|V(q)|^2\delta(E'-E),\qquad \mathbf q=\mathbf k'-\mathbf k .
\end{equation}

Let a field $F$ point along $z$, and write the occupation as $f_0(E)+g(\mathbf k)$ with $g$ linear in $F$. The force is $-eF$, and $W$ is symmetric, so the steady Boltzmann equation is
\begin{equation}
-eFv_z\frac{df_0}{dE}=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}\,[g(\mathbf k')-g(\mathbf k)] .
\end{equation}
Try $g=c(E)\cos\theta$, with $\theta$ measured from $z$. Let $\alpha$ be the angle between $\mathbf k$ and $\mathbf k'$. Averaged over azimuth about $\mathbf k$, $\cos\theta'$ becomes $\cos\theta\cos\alpha$, because the transverse part of $\mathbf k'$ averages to zero. The right side is therefore $-g/\tau$, with
\begin{equation}
\frac1\tau=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(1-\cos\alpha),\qquad g=eF\tau v_z\frac{df_0}{dE}.
\end{equation}

Spin is conserved, so the final states are counted for one spin:
\begin{equation}
\sum_{\mathbf k'}\delta(E'-E)\to\frac{\Omega}{8\pi^3}\frac{mk}{\hbar^2}\,2\pi\int_{-1}^{1}d(\cos\alpha).
\end{equation}
With $y=1-\cos\alpha$ and equal initial and final wave numbers, $q^2=2k^2y$. Collecting factors,
\begin{equation}
\frac1\tau=\frac{N_Imk}{2\pi\hbar^3}\frac{e^4}{\varepsilon^2}\int_0^2\frac{y\,dy}{(2k^2y+L^{-2})^2}.
\end{equation}
Substitute $t=2k^2y+L^{-2}$ and define $b=4k^2L^2$. The limits are $L^{-2}$ and $(1+b)L^{-2}$, and
\begin{equation}
\int_0^2\frac{y\,dy}{(2k^2y+L^{-2})^2}
=\frac1{4k^4}\int\frac{t-L^{-2}}{t^2}dt=\frac{G(b)}{4k^4},
\end{equation}
\begin{equation}
G(b)=\ln(1+b)-\frac{b}{1+b}.
\end{equation}
Finally $\hbar^3k^3=(2mE)^{3/2}=2\sqrt2\,m^{3/2}E^{3/2}$, so
\begin{equation}
\boxed{\frac1{\tau(E)}=\frac{N_Ime^4G}{8\pi\varepsilon^2\hbar^3k^3}
=\frac{N_Ie^4\,G(b)}{16\sqrt2\,\pi\varepsilon^2\sqrt m\,E^{3/2}},\quad b=\frac{8mEL^2}{\hbar^2}}
\end{equation}
This is the Brooks-Herring rate.

The total scattering rate lacks the factor $y$. Its integral is $L^2b/[2k^2(1+b)]$, so it exceeds $1/\tau$ by the ratio $b^2/[2(1+b)G]$. For $b\gg1$ most collisions turn the electron through a small angle and cost little momentum. For $b\ll1$, $G\to b^2/2$: scattering is nearly isotropic, the ratio tends to one, and $1/\tau\propto E^{1/2}$.

\subsection{The mobility}

The current density is $j=-e\,(2/8\pi^3)\int v_zg\,d^3k$, with 2 for spin. For Maxwell statistics $df_0/dE=-f_0/kT$, and $v_z^2$ averages over angle to $v^2/3$. With $\mu=j/(enF)$,
\begin{equation}
\mu=\frac{e\langle v^2\tau\rangle}{3kT}
=\frac em\,\frac{1}{\Gamma(5/2)}\int_0^\infty x^{3/2}e^{-x}\tau\,dx,\qquad x=\frac{E}{kT}. \label{mu}
\end{equation}
The second form uses $v^2=2xkT/m$, the Maxwell weight $x^{1/2}e^{-x}/\Gamma(3/2)$, and $\tfrac32\Gamma(3/2)=\Gamma(5/2)$.

\section{Second derivation: a scattered wave and the memory of velocity}

\subsection{The relaxation rate}

Now consider one ion and a steady incident wave. The Schr\"odinger equation is $(\nabla^2+k^2)\psi=(2m/\hbar^2)V\psi$. The outgoing solution of $(\nabla^2+k^2)\mathcal G=\delta(\mathbf r)$ is $\mathcal G=-e^{ikr}/(4\pi r)$, hence
\begin{equation}
\psi(\mathbf r)=e^{i\mathbf k\cdot\mathbf r}-\frac{m}{2\pi\hbar^2}\int\frac{e^{ik|\mathbf r-\mathbf r'|}}{|\mathbf r-\mathbf r'|}V(r')\psi(\mathbf r')\,d^3r'. \label{ls}
\end{equation}
Far away, $|\mathbf r-\mathbf r'|\approx r-\hat{\mathbf r}\cdot\mathbf r'$ in the phase. If the incident wave replaces $\psi$ under the integral, the scattered part is $f\,e^{ikr}/r$ with
\begin{equation}
f=-\frac{m}{2\pi\hbar^2}V(q),\qquad q=2k\sin(\alpha/2).
\end{equation}
Incident and scattered electrons have the same speed, so the cross-section per solid angle is $|f|^2$.

An electron of speed $v$ meets $N_Iv|f|^2d\Omega\,dt$ collisions into $d\Omega$ in time $dt$. On average each leaves the fraction $\cos\alpha$ of the velocity along the old direction and no transverse part. The speed does not change, so the mean velocity decays at a constant rate:
\begin{equation}
\frac{d\langle\mathbf v\rangle}{dt}=-\frac{\langle\mathbf v\rangle}{\tau},\qquad
\frac1\tau=N_Iv\sigma_m,\quad \sigma_m=\int(1-\cos\alpha)|f|^2d\Omega. \label{sig}
\end{equation}
Use $q$ as the variable: $1-\cos\alpha=q^2/2k^2$ and $d\Omega=2\pi q\,dq/k^2$. Then
\begin{equation}
\sigma_m=\frac{m^2e^4}{4\pi\varepsilon^2\hbar^4k^4}\int_0^{2k}\frac{q^3dq}{(q^2+L^{-2})^2}
=\frac{m^2e^4}{8\pi\varepsilon^2\hbar^4k^4}\,G(b).
\end{equation}
The last step sets $s=q^2$, which gives $\tfrac12\int_0^{4k^2}s\,ds/(s+L^{-2})^2=\tfrac12G$. Multiplication by $N_Iv=N_I\hbar k/m$ reproduces the boxed rate.

This form shows where the logarithm comes from. For $b\gg1$, and for $q$ well above $1/L$ up to $q=2k$, the integrand is close to $dq/q$, so equal ratios of momentum transfer contribute equally. Screening sets the lower end and backscattering the upper end.

\subsection{The mobility}

No field is needed to obtain $\mu$. In equilibrium an electron keeps its energy while its direction is randomised, so
\begin{equation}
C(t)=\langle v_z(t)v_z(0)\rangle=\tfrac13\langle v^2e^{-t/\tau(E)}\rangle .
\end{equation}
The mean-square displacement is $2\int_0^t(t-s)C(s)\,ds$. At long times it tends to $2Dt$ plus a constant, with $D=\int_0^\infty C\,ds=\langle v^2\tau\rangle/3$.

To relate $D$ to $\mu$, apply a weak static potential energy $U(z)$. In equilibrium $n\propto e^{-U/kT}$, and the particle current vanishes:
\begin{equation}
-\frac{n\mu}{e}\frac{dU}{dz}-D\frac{dn}{dz}=\left(-\frac{\mu}{e}+\frac{D}{kT}\right)n\frac{dU}{dz}=0 .
\end{equation}
Thus $\mu=eD/kT=e\langle v^2\tau\rangle/3kT$, which is Eq.~(\ref{mu}).

\section{The logarithmic correction}

Let $\beta=b(E=kT)$, so that $b=\beta x$. The rate turns Eq.~(\ref{mu}) into
\begin{equation}
\mu=M\,\frac16\int_0^\infty\frac{x^3e^{-x}}{G(\beta x)}dx,\qquad
M=\frac{128\sqrt{2\pi}\,\varepsilon^2(kT)^{3/2}}{\sqrt m\,N_Ie^3}. \label{full}
\end{equation}
The factor $128\sqrt{2\pi}$ is $16\sqrt2\,\pi\times6/\Gamma(5/2)=16\sqrt2\,\pi\times8/\sqrt\pi$. The weight $x^3e^{-x}$ peaks at $x=3$ and integrates to 6. Taking the slowly varying $G$ at the peak gives the closed form
\begin{equation}
\mu\simeq\frac{M}{G(3\beta)}. \label{closed}
\end{equation}
For very large $\beta$ a better point exists. There $G\approx\Lambda+\ln x$ with $\Lambda=\ln\beta-1$, and $1/G\approx(1-\ln x/\Lambda)/\Lambda$. The weighted mean of $\ln x$ is $\Gamma'(4)/\Gamma(4)=1.256$, so the point is $x=e^{1.256}=3.51$.

At fixed $n$ and $N_I$, $\beta=8m\varepsilon(kT)^2/(\hbar^2e^2n)$ grows as $T^2$. One power comes from the electron energy and one from $L^2$. Since $G'=1/(1+b)-1/(1+b)^2=b/(1+b)^2$, Eq.~(\ref{closed}) has the local exponent
\begin{equation}
s=\frac{d\ln\mu}{d\ln T}=\frac32-\frac{2b^2}{(1+b)^2G(b)}
\;\xrightarrow{\,b\gg1\,}\;\frac32-\frac{2}{\ln b-1},\quad b=3\beta. \label{s}
\end{equation}
The mobility thus follows $T^{3/2}$ divided by a logarithm of $T^2$, and the exponent approaches $3/2$ very slowly. An exponent of 1.4 requires $\ln b=21$, or $b\approx1.3\times10^9$.

In the opposite limit $G\to b^2/2$ and $s\to3/2-4=-5/2$. This limit needs care, because the Born step must also hold. The first correction to $\psi$ at the ion, from Eq.~(\ref{ls}), has magnitude
\begin{equation}
\frac{2}{ka}\left|\int_0^\infty e^{-r/L}e^{ikr}\frac{\sin kr}{r}dr\right|,\qquad a=\frac{4\pi\varepsilon\hbar^2}{me^2}. \label{born}
\end{equation}
For $k\to0$ it becomes $2L/a$, so the Born step for slow electrons needs $2L\ll a$. The definitions of $L$, $a$ and $\beta$ give $n/N_c=\sqrt{\pi/\beta}\,a/L$, where $N_c=2(mkT/2\pi\hbar^2)^{3/2}$ is the band density of states. With $\beta\ll1$ and $2L\ll a$ this ratio is large and the gas is degenerate, against the assumption of Maxwell statistics. The exponent $-5/2$ is therefore only a formal limit of the formula.

If ionisation changes with temperature, differentiating $M\propto T^{3/2}/N_I$ and $\beta\propto T^2/n$ gives instead
\begin{equation}
s=\frac32-\frac{d\ln N_I}{d\ln T}-\frac{b^2}{(1+b)^2G}\left(2-\frac{d\ln n}{d\ln T}\right).
\end{equation}

\section{Numbers for a GaN channel layer}

The model describes a uniformly doped, three-dimensional channel, not the two-dimensional electron gas at an AlGaN/GaN interface. Take rough typical values for n-type GaN: $m=0.20\,m_0$, relative permittivity 8.9, and $n=N_I=10^{17}$ cm$^{-3}$ at 300 K. The screening length is $L=11.28$ nm. At $E=3kT$ the wave number is 0.6381 nm$^{-1}$, so
\begin{align}
b&=4(0.6381\times11.28)^2\approx207,\\
G&=\ln208.1-207.1/208.1=4.343 .
\end{align}
The relaxation time at this energy is 0.912 ps, and the total scattering rate is 23.7 times the momentum-relaxation rate. With $M=3.025\times10^4$ cm$^2$/Vs, Eq.~(\ref{closed}) gives $\mu=3.025\times10^4/4.343\approx6970$ cm$^2$/Vs. The full average is 6830 cm$^2$/Vs, or 0.683 m$^2$/Vs. The closed form is 2\% above it, and the point 3.51 gives a value 1.5\% below it.

The exponent is $s=1.5-2(207.1/208.1)^2/4.343=1.04$. At fixed $n$ and $N_I$ the full average gives:

\begin{center}
\begin{tabular}{rrrr}
$T$ (K) & $b(3kT)$ & $\mu$ (cm$^2$/Vs) & exponent\\
150 & 52 & 3510 & 0.85\\
300 & 207 & 6830 & 1.05\\
600 & 828 & 14700 & 1.15
\end{tabular}
\end{center}

From 300 to 600 K the mobility grows by 2.15, where a pure $T^{3/2}$ law would give 2.83. The closed-form exponent would vanish at 44.6 K. There $L=11.28\sqrt{44.6/300}=4.3$ nm while $a=2.355$ nm, so the correction for slow electrons is $2L/a\approx3.7$. At $3kT$ the integral in Eq.~(\ref{born}) equals $\tfrac12|\ln(1-2ikL)|$, and the correction is still about 2.5. The Born condition is violated and the gas is close to degenerate, so this minimum of the mobility is not a prediction to rely on. At 300 K the correction at $3kT$ is 2.0, so the Born condition is not met there either; the phase shifts in the next section show how much this changes the mobility.

\section{What each derivation assumes}

Both derivations use the same static, linearly screened potential, independent ions and first-order scattering. Their agreement checks the algebra and the counting of states, but not these shared assumptions.

They differ elsewhere. The first needs a continuum of final states and a response linear in the field. Its current integral also holds for a degenerate gas, if $df_0/dE$ and the screening length are taken from Fermi statistics. For the example this changes $\mu$ by $+0.6\%$. The second obtains the mobility from equilibrium motion, and its relation $\mu=eD/kT$ is tied to Maxwell statistics. In return, Eq.~(\ref{sig}) does not require the Born amplitude: any elastic $f$ from one spherical ion can be inserted.

With phase shifts $\delta_l$, $f=k^{-1}\sum_l(2l+1)e^{i\delta_l}\sin\delta_lP_l(\cos\alpha)$. The orthogonality of the $P_l$ and $(2l+1)\cos\alpha\,P_l=(l+1)P_{l+1}+lP_{l-1}$ give
\begin{align}
\sigma_m&=\frac{4\pi}{k^2}\sum_{l=0}^\infty(l+1)\big[\sin^2\delta_l+\sin^2\delta_{l+1}\nonumber\\
&\qquad-2\sin\delta_l\sin\delta_{l+1}\cos(\delta_l-\delta_{l+1})\big]\nonumber\\
&=\frac{4\pi}{k^2}\sum_{l=0}^\infty(l+1)\sin^2(\delta_l-\delta_{l+1}).
\end{align}
As a test, the potential was reduced to 2\% of its strength and the numerical rates were averaged over its two signs. After division by $0.02^2$ they agreed with the Brooks-Herring rate within 0.021\% at eight energies.

At full strength $1/(ka)=0.67$ at $3kT$, which is not small. Phase shifts then give about 7100 cm$^2$/Vs for attractive ions and about 9200 cm$^2$/Vs for repulsive ones; a finer energy quadrature moves these values by up to 0.4\%. They lie 4 to 5\% and 35\% above the Born average, which cannot distinguish the signs. The temperature dependence changes too: between 150 and 300 K the mean exponent is about 0.93 for attractive and 0.52 for repulsive ions, against 0.96 in the Born model, so the tabulated exponents carry over to donors but not to repulsive ions. The potential itself remains approximate: the unscreened energy $e^2/(4\pi\varepsilon r)$ equals $kT$ at about 6.3 nm, so linear screening is poor close to the ion. The mean ion spacing measure $N_I^{-1/3}=21.5$ nm is only $1.9L$, so neighbouring screened ions overlap. A sphere of radius $L$ holds only 0.6 electrons on average, and the free path between collisions at $3kT$, about 14 nm, is comparable to $L$. Mean-field screening and independent collisions are therefore both marginal at this density.

Neither derivation includes collisions between electrons. These conserve total momentum but redistribute it over energy. Write the linearised Boltzmann equation as $P\varphi=X$, with $P=P_I+P_{ee}$ symmetric and both parts non-negative; the conductivity is proportional to $(X,P^{-1}X)$. Adding $P_{ee}$ cannot raise it. For the trial function $u=k_z$, $P_{ee}u=0$, and the Cauchy-Schwarz inequality gives $(X,P^{-1}X)\ge(u,X)^2/(u,P_Iu)$. The right side is the mobility $e/(m\langle1/\tau\rangle)$ of a displaced Maxwellian, averaged with weight $x^{3/2}e^{-x}/\Gamma(5/2)$. Within the Born model the mobility therefore lies between 3200 and 6830 cm$^2$/Vs.

\section{The model beside a real layer}

Real GaN layers break several assumptions at once. For uncompensated donors 30 meV deep, 81\% are ionised at 300 K and 46\% at 150 K. Using these fractions for both $n$ and $N_I$ gives 8030 and 6100 cm$^2$/Vs. The mean exponent between the two temperatures falls to $\ln(8030/6100)/\ln2\approx0.40$, against 0.96 at fixed density, so freeze-out can hide the logarithm in the ion-limited part of the mobility. This is not the exponent of the layer. It leaves out the extra screening by electrons that move between donors, and scattering by neutral donors. The low-energy estimate $1/\tau=20N_0a\hbar/m$ for $N_0$ neutral donors per volume, rough at these energies, gives about 6000 cm$^2$/Vs at 150 K, comparable to the ion-limited value; with both effects the exponent would be near 0.8. A 10\% heavier isotropic mass lowers $\mu$ by 7\%. Static permittivities of 9.5 to 10.4 are also quoted for GaN; they raise $\mu$ at 300 K from 6830 to between 7700 and 9000 cm$^2$/Vs. The nonparabolicity parameter $3kT(1-m/m_0)^2/E_g$, with a band gap $E_g=3.4$ eV, is 1.5\%. Its effect on the mobility is larger: with the dispersion $\hbar^2k^2/2m=E+E^2(1-m/m_0)^2/E_g$, and with the screening length and the Bloch overlap left unchanged, $\mu$ falls by about 4\%.

A large omission at room temperature is scattering by polar optical phonons. The golden-rule rate for a band-edge electron to absorb a 91 meV phonon gives an estimated phonon mobility of 2600 cm$^2$/Vs at 300 K. Adding reciprocal mobilities gives about 1900 cm$^2$/Vs in total. This rule overestimates the total, because the two mechanisms weight electron energies differently: the Boltzmann equation with inelastic phonon scattering and ions together gives about 1500 cm$^2$/Vs, although phonons alone then give about 2800 cm$^2$/Vs. Measured room-temperature values at this doping are roughly several hundred cm$^2$/Vs; compensation and dislocations, not computed here, can lower the mobility further. At 450 K the phonon estimate is 740 cm$^2$/Vs against 10600 for the ions, so phonons dominate in a hot device of this doping, although ions still lower the mobility noticeably. At 150 K the phonon estimate is $9\times10^4$ cm$^2$/Vs, and ions dominate this pair. The numerical output lists the remaining values.

\section*{Computed values}
\begin{verbatim}
effective mass: 0.2 m0
static relative permittivity: 8.9
donor, ion and electron density: 1e+17 cm^-3
temperature: 300 K
thermal energy kT: 25.85 meV
screening length L: 11.28 nm
beta = b at E=kT: 69.02
wave number at E=3kT: 0.6381 nm^-1
b at E=3kT: 207.1
G at E=3kT: 4.343
momentum relaxation rate at 3kT: 1.096e+12 s^-1
momentum relaxation time at 3kT: 0.912 ps
total rate / momentum rate at 3kT: 23.73
mobility prefactor C(kT)^1.5: 3.025e+04 cm2/Vs
mobility, closed form (x=3): 6967 cm2/Vs
better large-beta point exp(psi(4)): 3.512
mobility, closed form at that point: 6725 cm2/Vs
mobility, full average: 6827 cm2/Vs
T (K) | b(3kT) | mobility full (cm2/Vs) | exponent closed | full
150 | 51.8 | 3513 | 0.855 | 0.850
200 | 92.0 | 4552 | 0.948 | 0.947
300 | 207.1 | 6827 | 1.044 | 1.046
450 | 465.9 | 10590 | 1.113 | 1.116
600 | 828.3 | 14684 | 1.151 | 1.154
large-b exponent estimate at 300 K: 1.038
full mobility ratio 600 K / 300 K: 2.151
pure T^1.5 ratio 600 K / 300 K: 2.828
b where closed-form exponent is zero: 4.578
temperature of that zero: 44.6 K
Sizes of neglected effects (300 K unless stated)
effective Bohr radius: 2.355 nm
Coulomb strength 1/(k a) at 3kT: 0.666
largest weak-coupling rate mismatch: 0.021 %
phase-shift mobility, attractive ions: 7.13e+03 cm2/Vs
phase-shift mobility, repulsive ions: 9.19e+03 cm2/Vs
electron-electron lower bound: 3206 cm2/Vs
density / band density of states: 0.0446
screening length, Fermi statistics: 11.36 nm
mobility, Fermi statistics: 6865 cm2/Vs
donor depth assumed: 30 meV
ionised fraction at 150 K: 0.459; mobility with that n and N_I: 6098 cm2/Vs
ionised fraction at 300 K: 0.812; mobility with that n and N_I: 8025 cm2/Vs
mobility with 10% heavier mass: 6371 cm2/Vs
nonparabolicity 3kT(1-m/m0)^2/gap: 1.5 %
ion spacing N_I^(-1/3): 21.5 nm
phonon inputs: energy 91 meV, high-frequency permittivity 5.35, gap 3.4 eV
polar-phonon mobility estimate at 150 K: 8.9e+04 cm2/Vs
polar-phonon mobility estimate at 300 K: 2.56e+03 cm2/Vs
polar-phonon mobility estimate at 450 K: 737 cm2/Vs
\end{verbatim}
